# How a shifted even k-mesh falsely splits a threefold-symmetric defect response

**Q:** I have a defect in a hexagonal SiC supercell. Its site has a threefold axis along $c$, yet the calculation gives two different energies for a vibration that should be doubly degenerate. The k-mesh is an even Monkhorst-Pack mesh. Can the mesh do that?

**A:** Yes, if the mesh lacks the threefold axis and nothing in the calculation restores it. Take in-plane supercell vectors $\mathbf a_1,\mathbf a_2$ of equal length $L$ at 120 degrees, and write $\mathbf k=k_1\mathbf b_1+k_2\mathbf b_2$ with $\mathbf a_i\cdot\mathbf b_j=2\pi\delta_{ij}$. With $q$ divisions per axis, the conventional coordinates are

$$u_r=\frac{2r-q-1}{2q}=\frac1q\left(r-\frac{q+1}{2}\right),\qquad r=1,\dots,q .$$

For odd $q$, $(q+1)/2$ is an integer and the mesh contains the zone centre. For even $q$ it is a half-integer, so the mesh is displaced by half a step along both axes. Both cases have the form $(\mathbf n+\mathbf s)/q$ with integer $\mathbf n$: the offset is $\mathbf s=(0,0)$ for odd $q$ and $(\tfrac12,\tfrac12)$ for even $q$.

**Q:** A half-step shift along both axes looks even-handed. Why is it not symmetric?

**A:** Because a rotation by 120 degrees does not simply exchange the two axes. The rotation $C$ takes $\mathbf a_1\to\mathbf a_2$ and $\mathbf a_2\to-(\mathbf a_1+\mathbf a_2)$. Its inverse therefore takes $\mathbf a_1\to-(\mathbf a_1+\mathbf a_2)$ and $\mathbf a_2\to\mathbf a_1$. Since $k_i=\mathbf a_i\cdot\mathbf k/2\pi$, the rotated point has coordinates

$$k_i'=\frac{\mathbf a_i\cdot C\mathbf k}{2\pi}=\frac{(C^{-1}\mathbf a_i)\cdot\mathbf k}{2\pi}
\quad\Rightarrow\quad (k_1',k_2')=(-k_1-k_2,\;k_1).$$

Call this integer matrix $M$. It sends $(\mathbf n+\mathbf s)/q$ to $(M\mathbf n+M\mathbf s)/q$. As $M\mathbf n$ is again an integer vector, the new point belongs to the mesh if and only if $M\mathbf s-\mathbf s$ is an integer vector. For the half-step offset, dropping integers,

$$(\tfrac12,\tfrac12)\to(0,\tfrac12)\to(\tfrac12,0)\to(\tfrac12,\tfrac12).$$

The rotation produces three different meshes. In the 2×2 case, $(\tfrac14,\tfrac14)$ goes to $(-\tfrac12,\tfrac14)$, which is not a mesh point; none of the four points survives. The zone-centred 2×2 mesh has the zone centre and three edge midpoints, which rotate among themselves.

The allowed offsets follow from $-s_1-s_2=s_1$ and $s_1=s_2$, both modulo integers. Together they require $3s_1$ to be an integer, so $\mathbf s$ is $(0,0)$, $(\tfrac13,\tfrac13)$ or $(\tfrac23,\tfrac23)$. A cell drawn with 60 degrees between its vectors does not help: there $(k_1,k_2)\to(-k_2,k_1-k_2)$, and $(\tfrac12,\tfrac12)$ goes to $(\tfrac12,0)$. A shift along $c$ is harmless, because the rotation leaves $k_3$ unchanged.

**Q:** How does a missing symmetry of the sampling points become a splitting of the response?

**A:** Let $\mathbf u$ be an in-plane displacement of the defect, the same in every supercell. Let $\Pi(\mathbf k)$ be the electronic contribution to its stiffness from wave vector $\mathbf k$, so that the energy contains $\tfrac12\mathbf u^T\Pi(\mathbf k)\mathbf u$. Rotating crystal, wave vector and displacement together changes no energy:

$$\tfrac12(C\mathbf u)^T\,\Pi(C\mathbf k)\,(C\mathbf u)=\tfrac12\mathbf u^T\Pi(\mathbf k)\mathbf u
\quad\Rightarrow\quad \Pi(C\mathbf k)=C\,\Pi(\mathbf k)\,C^T .$$

A single $\mathbf k$ may thus give an anisotropic tensor. If the mesh is invariant, rotation merely reorders its points, and the average $A$ obeys $CAC^T=A$. Write

$$A=m\begin{pmatrix}1&0\\0&1\end{pmatrix}+\begin{pmatrix}d&o\\o&-d\end{pmatrix}.$$

Rotation by 120 degrees leaves the first part alone and turns the pair $(d,o)$ by 240 degrees. A pair unchanged by that turn must vanish, so $A$ is isotropic and the two modes are degenerate. On the half-shifted mesh, $CAC^T$ is the average over a different mesh. It need not equal $A$, and nothing forces $d$ and $o$ to zero.

**Q:** Can you predict the size of the error?

**A:** Expand the response in supercell lattice vectors, $\Pi(\mathbf k)=\sum_{\mathbf R}f_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}$. The term $\mathbf R=0$ is the true zone average. For $\mathbf R=m_1\mathbf a_1+m_2\mathbf a_2$, the mesh average of the phase is

$$\frac1{q^2}\sum_{\mathbf n}e^{2\pi i\,\mathbf m\cdot(\mathbf n+\mathbf s)/q}.$$

It vanishes unless $m_1$ and $m_2$ are both multiples of $q$. For $\mathbf m=q(p_1,p_2)$ it equals $e^{2\pi i\,\mathbf p\cdot\mathbf s}$, which is $1$ for the zone-centred mesh and $(-1)^{p_1+p_2}$ for the half-shifted one.

The shortest unwanted vectors are $\pm q\mathbf a_1$, $\pm q\mathbf a_2$ and $\pm q(\mathbf a_1+\mathbf a_2)$, all of length $qL$. Call their coefficients $F_1,F_2,F_3$. Time reversal gives $\Pi(-\mathbf k)=\Pi(\mathbf k)$, so $\mathbf R$ and $-\mathbf R$ share one real coefficient. To leading order the errors are

$$\text{centred: }2(F_1+F_2+F_3),$$
$$\text{shifted: }2(-F_1-F_2+F_3)=4F_3-2(F_1+F_2+F_3).$$

The three $F$'s are rotated copies of one another, so their sum is isotropic. What remains is $4F_3$: the shift has singled out the direction $\mathbf a_1+\mathbf a_2$. If the defect has a mirror plane perpendicular to that direction, $F_3$ is diagonal along and across it, with values $f_\parallel$ and $f_\perp$, and

$$\text{false splitting}\simeq4\,|f_\parallel-f_\perp| .$$

**Q:** Does the zone-centred mesh then give the better average as well?

**A:** Not necessarily. Let $\alpha=(f_\parallel+f_\perp)/2$. The error of the mean of the two eigenvalues is $6\alpha$ on the centred mesh and $4\alpha-6\alpha=-2\alpha$ on the shifted one. At leading order, the shifted mesh has one third of the error, with opposite sign. Zone-centring protects the degeneracy; it does not guarantee a more accurate mean at the same $q$.

**Q:** I would like numbers for something resembling my supercell.

**A:** Consider a model vacancy-type centre of symmetry $C_{3v}$, with a filled $a_1$ level and an empty $e$ doublet. Spin-orbit coupling is omitted. The displacement mixes the levels through $V_i=g(|a_1\rangle\langle i|+|i\rangle\langle a_1|)$, $i=x,y$. Second-order perturbation theory lowers the energy of each electron in the filled band $v$ by coupling to the empty bands $c$:

$$\delta E_v=\sum_c\frac{|\langle v|\mathbf u\cdot\mathbf V|c\rangle|^2}{E_v-E_c}.$$

Two electrons supply one factor of 2, and matching to $\tfrac12\mathbf u^T\Pi\mathbf u$ supplies another:

$$\Pi_{ij}(\mathbf k)=4\,\mathrm{Re}\sum_c\frac{\langle v|V_i|c\rangle\langle c|V_j|v\rangle}{E_v-E_c}.$$

I take $g=10$ eV/nm and a level separation $\Delta=1.2$ eV. The supercell is 4×4 with $L=1.24$ nm. Hoppings between nearest images have magnitudes from 0.02 to 0.08 eV. Without hopping, $\Pi=-4g^2/\Delta=-333$ eV/nm², independent of $\mathbf k$, and any mesh gives a degenerate pair. Hopping makes $\Pi$ depend on $\mathbf k$. With supercell, geometry and parameters held fixed, the results are:

| Mesh | Eigenvalues of averaged $\Pi$ (eV/nm²) |
|---|---|
| dense, zone-centred | −328.3, −328.3 |
| 2×2, zone-centred | −335.3, −335.3 |
| 2×2, half-shifted | −335.0, −316.7 |

The shifted mesh splits the pair by 18.3 eV/nm². The coefficient at $2(\mathbf a_1+\mathbf a_2)$ has $f_\parallel=-3.39$ and $f_\perp=1.23$ eV/nm², so the leading estimate is $4\times4.62=18.5$ eV/nm². The softer direction lies at 60 degrees from $\mathbf a_1$, along $\mathbf a_1+\mathbf a_2$, as $f_\parallel<f_\perp$ requires. The errors of the mean are $+2.4$ (shifted) and $-7.1$ eV/nm² (centred), a ratio of $-0.34$ against the predicted $-1/3$.

**Q:** What would I see in the vibrational energies?

**A:** Add an isotropic bare stiffness $K_0=1300$ eV/nm² and use a mode mass $M=28$ u. The energy is $\hbar\omega=\hbar\sqrt{K/M}$, with $K$ an eigenvalue of the total stiffness. The dense mesh gives $K=1300-328.3=971.7$ eV/nm² and a doublet at 38.09 meV. The shifted 2×2 mesh gives $K=965.0$ and $983.3$ eV/nm², hence 37.96 and 38.31 meV. For a small difference, $\delta\omega/\omega=\delta K/2K$, so

$$\hbar\,\delta\omega\simeq38.1\ \text{meV}\times\frac{18.3}{2\times974}=0.36\ \text{meV},$$

or about 2.9 cm⁻¹. The zone-centred 2×2 mesh gives one doubly degenerate energy, 37.95 meV, which is 0.14 meV below the dense-mesh value.

**Q:** Is evenness itself to blame, and does a denser mesh cure it?

**A:** The shift is to blame. A 3×3 mesh with a half-step shift also splits the pair, by 1.35 eV/nm², whereas the zone-centred 2×2 mesh does not.

Refinement does reduce the error. The splitting of the conventional mesh falls from 18.3 eV/nm² at $q=2$ to 0.055 at $q=4$ and 0.007 at $q=6$. In mode energy, the 4×4 value is about 0.001 meV. The fall is uneven: a factor of about 330, then about 8. The leading estimate follows it, giving 0.052 and 0.007 eV/nm² at $q=4$ and $6$, so the unevenness lies in the Fourier coefficients themselves. The errors of the mean also change sign between $q=2$ and $q=4$. Two meshes are therefore not enough to extrapolate a rate of convergence.

**Q:** Could the mesh also push the atom off the axis?

**A:** Yes. On an invariant mesh the averaged force obeys $C\mathbf F=\mathbf F$, so its in-plane part is zero. The shifted mesh gives no such protection. Take wave vectors with $k_3=0$, as in the model here, and let $\mathbf F$ be the in-plane force. If the site also had a twofold axis along $c$, that axis would require $\mathbf F(-\mathbf k)=-\mathbf F(\mathbf k)$, while time reversal requires $\mathbf F(-\mathbf k)=\mathbf F(\mathbf k)$; the in-plane force would vanish at each such $\mathbf k$. A $C_{3v}$ centre has no twofold axis.

Here the false force is 0.117 eV/nm, at 150 degrees from $\mathbf a_1$. Dividing by a stiffness of about 970 eV/nm² gives a displacement of $1.2\times10^{-4}$ nm. Relaxing the atom leaves the splitting at 18.3 eV/nm², so the splitting is not a by-product of that displacement.

**Q:** What if my code symmetrises the final tensor?

**A:** Averaging the tensor over its three rotations equals averaging over the three rotated meshes. This restores degeneracy, but rotation does not change a trace. In the example both eigenvalues become $-325.9$ eV/nm², the mean of the split pair, still 2.4 eV/nm² from the dense-mesh value. Degeneracy after symmetrisation is therefore no evidence of a converged mesh.

**Q:** How far can I carry these numbers over to a real SiC defect?

**A:** The mechanism carries over; 0.36 meV does not. The lattice constant behind $L$ is a rough SiC value, and the other parameters are round choices for a deep vacancy-type centre, not calculated for a named defect. The splitting is sensitive to them: raising all image hoppings, $g$ or $\Delta$ by 20%, one at a time, changes the 2×2 value from 18.3 to 25.8, 26.4 or 10.7 eV/nm², respectively. The model also leaves out the valence and conduction bands of the host, which respond to the displacement too and add their own dependence on $\mathbf k$. In this model, reaching $\mathbf R=2\mathbf a_1$ takes two nearest-image hops, so halving all hoppings would cut the 2×2 splitting to about a quarter at leading order. Farther images matter if the hopping decays slowly: with the nearest-image values held fixed and an exponential decay beyond them, the splitting becomes 17.3 eV/nm² for a decay length of 0.3 nm, but 7.9 for 0.6 nm, when the next two shells of images (at $\sqrt3L$ and $2L$) are included; with all images out to $6L$ and the same angular form of the hopping, these values move to 17.2 and 7.5. With nearest in-plane images only, adding a hopping of 0.05 eV along $c$, with opposite signs for the $a_1$ and $e$ levels, changes 18.3 to 21.3 if $k_3$ is sampled at $0$ and $\tfrac12$, but, if only $k_3=0$ is used, to 11.6 when the signs widen the level separation there to 1.4 eV and to 31.0 when they narrow it to 1.0 eV. At 300 K, thermal excitation across the smallest gap, 0.81 eV, is negligible. A displacement of zero-point size changes the mean stiffness by 1.8 eV/nm².

Real devices break the assumption of a periodic array of defects. For widely separated defects the image hopping, and this false splitting with it, tends to zero. Even a dense mesh describes the array: its $-328$ eV/nm² differs from the isolated-centre value of $-333$ in this model, and that difference calls for a larger supercell.

**Q:** How do I tell the artefact from a real splitting?

**A:** Hold the supercell and a threefold-symmetric geometry fixed, and repeat the calculation with a zone-centred mesh. If the electronic state and all other settings keep the symmetry, a splitting due to the mesh disappears. Then refine the mesh to converge the mean.

Strain, a low-symmetry defect site or a Jahn-Teller distortion can split the modes physically, and zone-centring should not be expected to remove that. A partly filled $e$ level needs separate treatment, because the perturbation formula used here assumes a gap between filled and empty states. A supercell whose shape lacks the threefold axis also falls outside the argument, since its periodic images break the symmetry whatever the mesh.

## Values computed for the example and the checks

```
host lattice constant (rough) 0.31 nm, supercell edge 1.24 nm
a1-e separation 1.20 eV, smallest band gap 0.808 eV
hoppings ss -0.05, sp 0.06, sigma 0.08, pi -0.02, C3v 0.03 eV
coupling 10.0 eV/nm, bare stiffness 1300 eV/nm^2, mass 28 u
C3 on (k1,k2), 120-degree cell, matrix rows: [[-1, -1], [1, 0]]
C3 on (k1,k2), 60-degree cell, matrix rows: [[0, -1], [1, -1]]
orbit of half-step offset: [[0.5, 0.5], [0.0, 0.5], [0.5, 0.0]]
C3-invariant offsets in twelfths of a step: [(0, 0), (4, 4), (8, 8)]
points of 2x2 mesh kept by C3: shifted 0 of 4, zone-centred 4 of 4
shifted 2x2 |k|: (1/4,1/4) 2.534, (1/4,-1/4) 1.463 1/nm
dense-mesh electronic stiffness -328.268 eV/nm^2
2x2 shifted electronic stiffness eigenvalues [-335.03  -316.734] eV/nm^2
2x2 zone-centred electronic stiffness eigenvalues [-335.32 -335.32] eV/nm^2
q=2: splitting shifted 1.830e+01, centred below 1e-7, first-shell estimate 1.850e+01 eV/nm^2
q=2: error of mean, shifted 2.386e+00, centred -7.052e+00 eV/nm^2, ratio -0.338
q=4: splitting shifted 5.469e-02, centred below 1e-7, first-shell estimate 5.155e-02 eV/nm^2
q=4: error of mean, shifted -8.307e-03, centred 2.665e-02 eV/nm^2, ratio -0.312
q=6: splitting shifted 6.899e-03, centred below 1e-7, first-shell estimate 6.943e-03 eV/nm^2
q=6: error of mean, shifted -3.921e-03, centred 1.176e-02 eV/nm^2, ratio -0.333
coefficient at R=2(a1+a2): along R -3.3931, across R 1.2306 eV/nm^2
odd 3x3 mesh with half-step shift: splitting 1.3491 eV/nm^2
three rotated 2x2 shifted meshes: mean -325.882 eV/nm^2
softer axis 60.0 degrees from a1
e-mode energy, dense mesh 38.0882 meV
e-mode energies, 2x2 shifted 37.9555 and 38.3136 meV
e-mode energy, 2x2 zone-centred 37.9498 meV
false mode splitting, 2x2 shifted 0.3581 meV
false mode splitting, 4x4 shifted 1.07e-03 meV
false force, 2x2 shifted 0.1167 eV/nm at 150.0 degrees from a1
neglected farther images (decay 0.3 nm): 2x2 splitting becomes 17.261 eV/nm^2
neglected c-axis hopping (0.05 eV): 2x2 splitting becomes 21.320 eV/nm^2
relaxation under false force: shift 1.19e-04 nm, splitting 18.301 eV/nm^2
zero-point displacement 0.00443 nm changes mean stiffness by 1.789 eV/nm^2
thermal factor exp(-gap/kT) at 300 K: 2.7e-14
```
